# Born effective charge of GaAs from its optical phonon frequencies: a program that tests the result

```python
# Result under test (atomic units):
#   |Z| = sqrt( eps_inf * mu * volume * (w_LO^2 - w_TO^2) / (4 pi) )
# Z: Born effective charge (cell dipole per sublattice displacement at zero
# macroscopic field); eps_inf: clamped-ion permittivity; mu: reduced mass;
# volume: primitive cell; w_LO, w_TO: long-wavelength optical frequencies.
# The test system is a zincblende lattice of polarizable point ions with
# springs. Its frequencies are found by diagonalization, and its Born charge
# and permittivities by separate calculations of the response to a displacement
# at zero macroscopic field and to a uniform macroscopic field.
# The lattice serves only for long-wavelength optical modes: it is unstable at
# shorter wavelengths.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

BOHR = sc.physical_constants["Bohr radius"][0] / sc.angstrom
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
AMU = sc.atomic_mass / sc.m_e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) / sc.angstrom      # eV angstrom
HBAR_C = sc.hbar * sc.c / sc.e / sc.angstrom                 # eV angstrom
HBAR2_ME = sc.hbar**2 / sc.m_e / sc.e / sc.angstrom**2       # eV angstrom^2


def inferred_charge(lo_sq, to_sq, mu, volume, eps_inf):
    return np.sqrt(eps_inf * mu * volume * (lo_sq - to_sq) / (4 * np.pi))


# Rough typical GaAs inputs
lo, to = 0.0362, 0.0333          # eV
a_cubic = 5.65                   # angstrom
eps_inf = 10.9
mass_ga, mass_as = 69.72, 74.92  # atomic mass units
mu_u = mass_ga * mass_as / (mass_ga + mass_as)

# ---------- microscopic test lattice, atomic units ----------
a = a_cubic / BOHR
primitive = 0.5 * a * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cell = abs(np.linalg.det(primitive))
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
integers = np.array(list(itertools.product(range(-5, 6), repeat=3)))
R_LIST, G_LIST = integers @ primitive, integers @ reciprocal
TAU = 0.25 * a * np.ones(3)
BONDS = 0.25 * a * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bare = 0.5
CHARGES = np.diag([bare] * 3 + [-bare] * 3)
INV_ALPHA = np.diag([1 / 15.0] * 3 + [1 / 40.0] * 3)   # polarizabilities, bohr^3
K_RADIAL, K_TANGENT = 0.080, 0.003                    # hartree/bohr^2
MASSES = np.repeat([mass_ga * AMU, mass_as * AMU], 3)


def dipole_block(q, shift, eta):
    """Ewald sum of -grad grad (1/r) exp(i q.r); q=0 means zero mean field."""
    r = R_LIST + shift
    r = r[np.linalg.norm(r, axis=1) > 1e-9]
    d = np.linalg.norm(r, axis=1)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * d)**2)
    b = erfc(eta * d) / d**3 + gauss / d**2
    c = 3 * erfc(eta * d) / d**5 + gauss * (3 / d**4 + 2 * eta**2 / d**2)
    phase = np.exp(1j * r @ q)
    out = np.eye(3) * np.sum(b * phase)
    out = out - np.einsum("n,ni,nj->ij", c * phase, r, r)
    k = G_LIST - q
    k2 = np.sum(k**2, axis=1)
    keep = k2 > 1e-20
    k, k2, g = k[keep], k2[keep], G_LIST[keep]
    weight = 4 * np.pi / cell * np.exp(-k2 / (4 * eta**2) + 1j * g @ shift) / k2
    out = out + np.einsum("n,ni,nj->ij", weight, k, k)
    if np.linalg.norm(shift) < 1e-9:
        out = out - np.eye(3) * 4 * eta**3 / (3 * np.sqrt(np.pi))
    return out


def dipole_matrix(q, eta=0.26):
    same = dipole_block(q, np.zeros(3), eta)
    return np.block([[same, dipole_block(q, TAU, eta)],
                     [dipole_block(q, -TAU, eta), same]])


def spring_matrix(q):
    diag, off = np.zeros((3, 3)), np.zeros((3, 3), complex)
    for bond in BONDS:
        n = bond / np.linalg.norm(bond)
        k = K_TANGENT * np.eye(3) + (K_RADIAL - K_TANGENT) * np.outer(n, n)
        diag = diag + k
        off = off - k * np.exp(1j * bond @ q)
    return np.block([[diag, off], [off.conj().T, diag]])


def squared_frequencies(q):
    t = dipole_matrix(q)
    coupling = t @ CHARGES
    dyn = spring_matrix(q) + CHARGES @ coupling
    dyn = dyn - coupling.conj().T @ np.linalg.solve(t + INV_ALPHA, coupling)
    dyn = dyn / np.sqrt(np.outer(MASSES, MASSES))
    return np.linalg.eigvalsh(0.5 * (dyn + dyn.conj().T))


# The Ewald result must not depend on the splitting parameter.
q_test = np.array([0.03, 0.05, -0.02])
assert np.allclose(dipole_matrix(q_test, 0.26), dipole_matrix(q_test, 0.31),
                   atol=1e-10)

# Born charges at zero macroscopic field; clamped-ion and static permittivity
# from the response to a unit macroscopic field
t0 = dipole_matrix(np.zeros(3)).real
hpp = t0 + INV_ALPHA
born = []
for atom in (0, 1):
    u = np.zeros(6)
    u[3 * atom] = 1.0
    dip = CHARGES @ u - np.linalg.solve(hpp, t0 @ CHARGES @ u)
    born.append(dip[0] + dip[3])
assert abs(born[0] + born[1]) < 1e-8
field = np.array([1.0, 0, 0, 1.0, 0, 0])
p = np.linalg.solve(hpp, field)
eps_model = 1 + 4 * np.pi * (p[0] + p[3]) / cell
full = np.block([[spring_matrix(np.zeros(3)).real + CHARGES @ t0 @ CHARGES,
                  CHARGES @ t0], [t0 @ CHARGES, hpp]])
x = np.linalg.lstsq(full, np.concatenate([CHARGES @ field, field]),
                    rcond=1e-9)[0]
dip = CHARGES @ x[:6] + x[6:]
eps_static_model = 1 + 4 * np.pi * (dip[0] + dip[3]) / cell

mu_au = mu_u * AMU
recovered = []
for direction in ([1, 0, 0], [1, 1, 0], [1, 2, 3]):
    n = np.array(direction) / np.linalg.norm(direction)
    q = 1e-4 * n
    w2 = squared_frequencies(q)
    assert w2[3] > 0 and abs(w2[4] / w2[3] - 1) < 1e-4
    z = inferred_charge(w2[5], w2[3:5].mean(), mu_au, cell, eps_model)
    recovered.append(z)
    assert abs(z / abs(born[0]) - 1) < 1e-4
    assert abs(eps_model * w2[5] / w2[3] / eps_static_model - 1) < 1e-4
    # Macroscopic field of a longitudinal displacement of one sublattice
    u = np.concatenate([n, np.zeros(3)])
    t = dipole_matrix(q)
    dip = CHARGES @ u - np.linalg.solve(t + INV_ALPHA, t @ CHARGES @ u)
    e_macro = -4 * np.pi / cell * (n @ (dip[:3] + dip[3:])).real
    e_formula = -4 * np.pi * born[0] / (eps_model * cell)
    assert abs(e_macro / e_formula - 1) < 1e-4

# ---------- GaAs example ----------
volume = a_cubic**3 / 4


def gaas_charge(lo_sq=lo**2, to_sq=to**2, eps=eps_inf):
    return inferred_charge(lo_sq / HARTREE**2, to_sq / HARTREE**2,
                           mu_au, volume / BOHR**3, eps)


z_gaas = gaas_charge()
k_to = mu_au * to**2 / HBAR2_ME
k_lo = mu_au * lo**2 / HBAR2_ME
z_si = np.sqrt(sc.epsilon_0 * eps_inf * mu_u * sc.atomic_mass
               * volume * sc.angstrom**3
               * (lo**2 - to**2) * (sc.e / sc.hbar)**2) / sc.e
z_ev = np.sqrt((k_lo - k_to) * eps_inf * volume / (4 * np.pi * COULOMB))
assert abs(z_si / z_gaas - 1) < 1e-6 and abs(z_ev / z_gaas - 1) < 1e-6
assert abs(z_gaas - 2.2) < 0.05
displacement = 0.01
e_field = 4 * np.pi * COULOMB * z_gaas * displacement / (eps_inf * volume)
e_field_mv_cm = e_field / sc.angstrom * 1e-8


def percent(z):
    return 100 * (z / z_gaas - 1)


# Sensitivity, with the linear law checked by a central difference
step = 1e-6
slope = (gaas_charge((lo + step)**2) - gaas_charge((lo - step)**2)) / (2 * step)
assert abs(slope / z_gaas / (lo / (lo**2 - to**2)) - 1) < 1e-5
d_freq, d_eps, soft, gamma = 0.0001, 0.2, 0.0003, 0.0003


def permittivity(w_sq):
    return eps_inf * (lo**2 - w_sq) / (to**2 - w_sq)


# Plasmon coupling at zero wave number, without damping: upper zero of lattice
# plus free-electron permittivity
m_eff = 0.067
plasmon = []
for density in (1e16, 1e17):
    n_e = density * 1e-24
    drude = 4 * np.pi * COULOMB * n_e * HBAR2_ME / m_eff      # eV^2
    upper = brentq(lambda s: permittivity(s) - drude / s, lo**2, 10 * lo**2,
                   xtol=1e-16)
    plasmon.append((density, np.sqrt(drude / eps_inf), np.sqrt(upper),
                    percent(gaas_charge(lo_sq=upper))))
assert plasmon[1][3] > plasmon[0][3] > 0

# Retardation: transverse wave coupled to light at the probe wave number
wavelength = 10000.0
q_probe = 4 * np.pi * np.sqrt(eps_inf) / wavelength
to_retarded = brentq(lambda s: permittivity(s) * s - (HBAR_C * q_probe)**2,
                     0.8 * to**2, to**2 * (1 - 1e-12), xtol=1e-16)
w2 = squared_frequencies(np.array([q_probe * BOHR, 0, 0]))
z_q = inferred_charge(w2[5], w2[3:5].mean(), mu_au, cell, eps_model)
# Damping on the transverse mode only: real part of the complex frequency
to_damped = np.max(np.roots([1, 1j * gamma, -to**2]).real)

print("TEST LATTICE (polarizable ions, not a GaAs calculation)")
print(f"bare ionic charge: {bare:.2f} e")
print(f"Born charge from zero-field response: {born[0]:.4f} e")
print("charge from frequencies, [100] [110] [123]: "
      + " ".join(f"{z:.4f}" for z in recovered) + " e")
print(f"clamped-ion permittivity: {eps_model:.3f}")
print(f"static permittivity: {eps_static_model:.3f}")
print("GaAs EXAMPLE (rough typical inputs)")
print(f"LO phonon energy: {lo:.4f} eV")
print(f"TO phonon energy: {to:.4f} eV")
print(f"cubic lattice constant: {a_cubic:.2f} angstrom")
print(f"primitive-cell volume: {volume:.2f} angstrom^3")
print(f"high-frequency permittivity: {eps_inf:.1f}")
print(f"masses Ga, As: {mass_ga:.2f}, {mass_as:.2f} u")
print(f"reduced mass: {mu_u:.2f} u")
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"hbar^2/m_e: {HBAR2_ME:.4f} eV angstrom^2")
print(f"atomic mass unit: {AMU:.2f} m_e")
print(f"difference of squared energies: {lo**2 - to**2:.4e} eV^2")
print(f"TO force constant: {k_to:.3f} eV/angstrom^2")
print(f"LO force constant: {k_lo:.3f} eV/angstrom^2")
print(f"difference: {k_lo - k_to:.3f} eV/angstrom^2")
print(f"squared Born charge: {z_gaas**2:.3f} e^2")
print(f"Born charge magnitude: {z_gaas:.3f} e")
print(f"Born charge magnitude: {z_gaas * sc.e:.3e} C")
print(f"wrong value if permittivity omitted: {gaas_charge(eps=1.0):.3f} e")
print(f"static permittivity from LO/TO: {permittivity(0.0):.2f}")
print(f"longitudinal displacement: {displacement:.2f} angstrom")
print(f"its macroscopic field, magnitude: {e_field_mv_cm:.3f} MV/cm")
print("CHANGE OF INFERRED CHARGE")
print(f"LO energy +{d_freq:.4f} eV: {percent(gaas_charge((lo+d_freq)**2)):+.2f} %")
print(f"TO energy +{d_freq:.4f} eV: "
      f"{percent(gaas_charge(to_sq=(to+d_freq)**2)):+.2f} %")
print(f"permittivity +{d_eps:.1f}: {percent(gaas_charge(eps=eps_inf+d_eps)):+.2f} %")
print(f"both energies -{soft:.4f} eV (fixed permittivity): "
      f"{percent(gaas_charge((lo-soft)**2, (to-soft)**2)):+.2f} %")
print(f"only LO -{soft:.4f} eV (mixed temperatures): "
      f"{percent(gaas_charge((lo-soft)**2)):+.2f} %")
print(f"electron effective mass used: {m_eff:.3f} m_e")
for density, e_plasma, e_upper, change in plasmon:
    print(f"electrons {density:.0e} cm^-3: plasmon {e_plasma:.4f} eV, "
          f"upper mode {e_upper:.5f} eV, charge {change:+.2f} %")
print(f"probe vacuum wavelength: {wavelength:.0f} angstrom")
print(f"backscattering wave number for index sqrt(eps_inf): {q_probe:.2e} 1/angstrom")
print(f"vacuum light wave number at LO energy: {lo / HBAR_C:.2e} 1/angstrom")
print(f"zone-boundary wave number 2 pi/a: {2*np.pi/a_cubic:.3f} 1/angstrom")
print(f"retardation at probe: {percent(gaas_charge(to_sq=to_retarded)):+.4f} %")
print(f"dispersion at probe (test lattice, along a cubic axis): {100*(z_q/abs(born[0])-1):+.4f} %")
print(f"TO damping {gamma:.4f} eV: {percent(gaas_charge(to_sq=to_damped**2)):+.4f} %")
print("done: every assertion held")
```

Running it gives:

```
TEST LATTICE (polarizable ions, not a GaAs calculation)
bare ionic charge: 0.50 e
Born charge from zero-field response: 2.0587 e
charge from frequencies, [100] [110] [123]: 2.0587 2.0587 2.0587 e
clamped-ion permittivity: 10.352
static permittivity: 12.094
GaAs EXAMPLE (rough typical inputs)
LO phonon energy: 0.0362 eV
TO phonon energy: 0.0333 eV
cubic lattice constant: 5.65 angstrom
primitive-cell volume: 45.09 angstrom^3
high-frequency permittivity: 10.9
masses Ga, As: 69.72, 74.92 u
reduced mass: 36.11 u
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
hbar^2/m_e: 7.6200 eV angstrom^2
atomic mass unit: 1822.89 m_e
difference of squared energies: 2.0155e-04 eV^2
TO force constant: 9.580 eV/angstrom^2
LO force constant: 11.321 eV/angstrom^2
difference: 1.741 eV/angstrom^2
squared Born charge: 4.729 e^2
Born charge magnitude: 2.175 e
Born charge magnitude: 3.484e-19 C
wrong value if permittivity omitted: 0.659 e
static permittivity from LO/TO: 12.88
longitudinal displacement: 0.01 angstrom
its macroscopic field, magnitude: 0.801 MV/cm
CHANGE OF INFERRED CHARGE
LO energy +0.0001 eV: +1.78 %
TO energy +0.0001 eV: -1.67 %
permittivity +0.2: +0.91 %
both energies -0.0003 eV (fixed permittivity): -0.43 %
only LO -0.0003 eV (mixed temperatures): -5.52 %
electron effective mass used: 0.067 m_e
electrons 1e+16 cm^-3: plasmon 0.0043 eV, upper mode 0.03624 eV, charge +0.73 %
electrons 1e+17 cm^-3: plasmon 0.0137 eV, upper mode 0.03665 eV, charge +7.87 %
probe vacuum wavelength: 10000 angstrom
backscattering wave number for index sqrt(eps_inf): 4.15e-03 1/angstrom
vacuum light wave number at LO energy: 1.83e-05 1/angstrom
zone-boundary wave number 2 pi/a: 1.112 1/angstrom
retardation at probe: +0.0090 %
dispersion at probe (test lattice, along a cubic axis): +0.0014 %
TO damping 0.0003 eV: +0.0056 %
done: every assertion held
```
